# Steepest-descent paths at a valley-ridge inflection: comment on a splitting argument: test program

```python
# Result under test: a steepest-descent path dr/dtau = -grad V does not split at
# a valley-ridge inflection (VRI). On a surface symmetric in y it stays on y = 0
# up to a second saddle, while neighbouring paths and trajectories leave the ridge
# for two products.
#   V(x,y) = U(x) + k(x) y^2/2 + q y^4/4 + tilt*y
#   U(x) = D[(x/L)^4 - 2(x/L)^2],  k(x) = k0 (1 - x/xv)
# Saddle 1 at (0,0), VRI at (xv,0), saddle 2 at (L,0) when tilt = 0.
# Units: eV, angstrom, atomic mass unit u; time unit = angstrom*sqrt(u/eV).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar, fsolve

D, L, xv, k0, q = 1.0, 1.0, 0.5, 4.0, 16.0
mass, temperature, tilt_value = 10.0, 600.0, 0.05
time_unit = const.angstrom * np.sqrt(const.atomic_mass / const.e)   # seconds
fs = time_unit * 1e15
hbar = const.hbar / const.e / time_unit                             # eV * time unit
kT = const.k * temperature / const.e


def U(x):
    return D * ((x / L)**4 - 2 * (x / L)**2)


def dU(x):
    return 4 * D / L**2 * x * (x * x / L**2 - 1)


def k(x):
    return k0 * (1 - x / xv)


def V(x, y, tilt=0.0):
    return U(x) + k(x) * y**2 / 2 + q * y**4 / 4 + tilt * y


def grad(x, y, tilt=0.0):
    return np.array([dU(x) - k0 / xv * y * y / 2, k(x) * y + q * y * y * y + tilt])


def hessian(x, y):
    cross = -k0 / xv * y
    return np.array([[4 * D / L**2 * (3 * x * x / L**2 - 1), cross],
                     [cross, k(x) + 3 * q * y * y]])


def numerical_gradient(x, y, h=1e-5):
    return np.array([V(x + h, y) - V(x - h, y), V(x, y + h) - V(x, y - h)]) / (2 * h)


def numerical_hessian(x, y, h=1e-3):
    vxx = (V(x + h, y) - 2 * V(x, y) + V(x - h, y)) / h**2
    vyy = (V(x, y + h) - 2 * V(x, y) + V(x, y - h)) / h**2
    vxy = (V(x + h, y + h) - V(x + h, y - h) - V(x - h, y + h) + V(x - h, y - h)) / (4 * h**2)
    return np.array([[vxx, vxy], [vxy, vyy]])


def descend(start, tau, tilt=0.0, times=None):
    return solve_ivp(lambda s, r: -grad(r[0], r[1], tilt), (0, tau), start,
                     method="DOP853", rtol=1e-10, atol=1e-20, t_eval=times).y


# --- derivatives against finite differences of V; VRI conditions from V itself
assert np.allclose(grad(0.7, 0.3), numerical_gradient(0.7, 0.3), atol=1e-7)
assert np.allclose(hessian(0.7, 0.3), numerical_hessian(0.7, 0.3), atol=1e-3)
g_vri = numerical_gradient(xv, 0.0)
values, vectors = np.linalg.eigh(numerical_hessian(xv, 0.0))
soft = np.argmin(abs(values))
assert abs(values[soft]) < 1e-4 and np.linalg.norm(g_vri) > 0.1
assert abs(vectors[:, soft] @ g_vri) < 1e-6

# --- products: reduced one-dimensional equation against direct minimization of V
roots = np.roots([4 * D / L**4, 0, -4 * D / L**2 - k0**2 / (2 * q * xv**2),
                  k0**2 / (2 * q * xv)])
roots = roots[abs(roots.imag) < 1e-10].real
roots = roots[k(roots) < 0]
assert len(roots) == 1
xp = roots[0]
yp = np.sqrt(-k(xp) / q)
direct = minimize(lambda r: V(r[0], r[1]), [1.0, 0.4]).x
assert np.allclose(direct, [xp, yp], atol=1e-4)   # limited by the minimizer
assert np.all(np.linalg.eigvalsh(hessian(xp, yp)) > 0)

# --- the valley floor, taken as the minima of V along y at fixed x, forks at the
# VRI, but its branches are no descent lines; other definitions can move the fork
x_floor = 0.6
y_floor = np.sqrt(-k(x_floor) / q)
found = minimize_scalar(lambda y: V(x_floor, y), bounds=(0.01, 1), method="bounded").x
assert abs(found - y_floor) < 1e-4
step = 1e-5
tangent = np.array([2 * step, np.sqrt(-k(x_floor + step) / q) - np.sqrt(-k(x_floor - step) / q)])
downhill = -numerical_gradient(x_floor, y_floor)
cosine = tangent @ downhill / np.linalg.norm(tangent) / np.linalg.norm(downhill)
floor_angle = np.degrees(np.arccos(cosine))
assert floor_angle > 5

# --- ridge path in a rotated frame, where no coordinate is zero by symmetry
c, s = np.cos(0.6), np.sin(0.6)
R = np.array([[c, -s], [s, c]])


def near_saddle2(tau, r):
    return (R.T @ r)[0] - 0.99 * L


near_saddle2.terminal = True
ridge = solve_ivp(lambda tau, r: -R @ grad(*(R.T @ r)), (0, 20), R @ np.array([0.01, 0.0]),
                  method="DOP853", rtol=1e-11, atol=1e-13, events=near_saddle2)
assert ridge.status == 1
ridge_deviation = np.max(abs((R.T @ ridge.y)[1]))
assert ridge_deviation < 1e-10

# --- no splitting: separation after passing the VRI is proportional to the start
tau_pair = 0.3
ratios = []
for delta in (1e-4, 1e-6):
    up, down = (descend([xv, sign * delta], tau_pair)[:, -1] for sign in (1, -1))
    ratios.append(np.linalg.norm(up - down) / (2 * delta))
passed = np.linspace(xv, up[0], 200)
norm_bound = max(np.max(abs(np.linalg.eigvalsh(hessian(x, 0.0)))) for x in passed)
assert abs(ratios[0] - ratios[1]) < 1e-4
assert np.exp(-norm_bound * tau_pair) < ratios[1] < np.exp(norm_bound * tau_pair)

# --- a gradient that is not Lipschitz does allow splitting: V = -x - |y|^(3/2)
tau_s, y_s = sp.symbols("tau y", positive=True)
branch = (3 * tau_s / 4)**2
force = sp.diff(y_s**sp.Rational(3, 2), y_s)
assert sp.simplify(sp.diff(branch, tau_s) - force.subs(y_s, branch)) == 0

# --- deviation of neighbouring descent lines: full equation against closed form
x0, tiny = 0.1, 1e-6
x_grid = np.linspace(x0, 0.99, 90)


def slope(x, y):
    gx, gy = grad(x, y[0])
    return [gy / gx]


line = solve_ivp(slope, (x0, 0.99), [tiny], method="DOP853", rtol=1e-10, atol=1e-18,
                 t_eval=x_grid).y[0] / tiny
kappa = k0 * L**2 / (4 * D)
closed = ((x_grid / x0)**(-kappa)
          * ((L - x_grid) / (L - x0))**(kappa * (1 - L / xv) / 2)
          * ((L + x_grid) / (L + x0))**(kappa * (1 + L / xv) / 2))
assert np.allclose(line, closed, rtol=1e-6)
assert abs(x_grid[np.argmin(line)] - xv) < 0.011   # grid spacing 0.01

# --- lines displaced at the VRI pass ever closer to saddle 2, then reach a product
starts = (1e-1, 1e-2, 1e-3)
closest = []
for delta in starts:
    path = descend([xv, delta], 15, times=np.linspace(0, 15, 15001))
    closest.append(np.min(np.hypot(path[0] - L, path[1])))
    assert np.allclose(path[:, -1], [xp, yp], atol=1e-6)
assert closest[0] > closest[1] > closest[2]
noise = 1e-12
for sign in (1, -1):
    assert np.allclose(descend([0.05, sign * noise], 20)[:, -1], [xp, sign * yp], atol=1e-6)


# --- Newtonian motion near the ridge: time-domain dynamics against equation in x
def newton(t, z):
    return np.concatenate([z[2:], -grad(z[0], z[1]) / mass])


def at_saddle2(t, z):
    return z[0] - L


at_saddle2.terminal = True
v0 = np.sqrt(2 * kT / mass)
full = solve_ivp(newton, (0, 50), [0, 1e-5, v0, 0], method="DOP853", rtol=1e-11,
                 atol=1e-16, events=at_saddle2)
growth_full = full.y_events[0][0][1] / 1e-5
time_to_saddle2 = full.t_events[0][0] * fs
linear = solve_ivp(lambda x, e: [e[1], (dU(x) * e[1] - k(x) * e[0]) / (2 * (kT - U(x)))],
                   (0, L), [1.0, 0.0], method="DOP853", rtol=1e-10, atol=1e-12,
                   t_eval=[xv, L]).y[0]
assert abs(growth_full - linear[1]) < 1e-5


# --- two trajectories started on either side of the VRI
def at_product(t, z):
    return abs(z[1]) - yp


at_product.terminal = True
pair_start = 0.1
v_vri = np.sqrt(2 * (kT - U(xv)) / mass)
arrivals = []
for sign in (1, -1):
    run = solve_ivp(newton, (0, 50), [xv, sign * pair_start, v_vri, 0], method="DOP853",
                    rtol=1e-10, atol=1e-12, events=at_product)
    assert run.status == 1
    arrivals.append((run.t_events[0][0] * fs, *run.y_events[0][0][:2]))
assert arrivals[0][2] * arrivals[1][2] < 0 and min(a[1] for a in arrivals) > xv

# --- thermal ensemble from saddle 1; a product counts as reached once |y| >= yp
# beyond the VRI, and the product shares depend on this criterion
omega = np.sqrt(k0 / mass)
sigma_y = np.sqrt(hbar / (2 * mass * omega) / np.tanh(hbar * omega / (2 * kT)))
count, dt, steps = 20000, 0.01, 4000


def ensemble(tilt, saddle, seed):
    rng = np.random.default_rng(seed)
    x = np.full(count, saddle[0])
    y = saddle[1] + sigma_y * rng.standard_normal(count)
    vx = np.sqrt(2 * rng.exponential(kT, count) / mass)
    vy = omega * sigma_y * rng.standard_normal(count)
    energy = V(x, y, tilt) + mass * (vx**2 + vy**2) / 2
    first = np.zeros(count)
    ax, ay = -grad(x, y, tilt) / mass
    for _ in range(steps):
        vx += dt / 2 * ax
        vy += dt / 2 * ay
        x += dt * vx
        y += dt * vy
        ax, ay = -grad(x, y, tilt) / mass
        vx += dt / 2 * ax
        vy += dt / 2 * ay
        new = (first == 0) & (x > xv) & (abs(y) >= yp)
        first[new] = np.sign(y[new])
    drift = np.max(abs(V(x, y, tilt) + mass * (vx**2 + vy**2) / 2 - energy))
    assert drift < 5e-3
    hit = first != 0
    lower = np.mean(first[hit] < 0)
    error = np.sqrt(lower * (1 - lower) / hit.sum())
    product_side = hit & (x > xv)
    changed = np.mean(np.sign(y[product_side]) != first[product_side])
    return lower, error, hit.mean(), changed, np.mean(x < 0)


even = ensemble(0.0, [0.0, 0.0], 1)
assert abs(even[0] - 0.5) < 4 * even[1] and even[2] > 0.5

# --- broken symmetry: one path gives one product, trajectories give both
saddle_tilted = fsolve(lambda r: grad(r[0], r[1], tilt_value), [0.0, -tilt_value / k0])
curvatures, modes = np.linalg.eigh(hessian(*saddle_tilted))
assert curvatures[0] < 0 < curvatures[1]
forward = modes[:, 0] * np.sign(modes[0, 0])
tilted_path = descend(saddle_tilted + 1e-3 * forward, 20, tilt_value)
path_end = tilted_path[:, -1]
assert np.max(tilted_path[1]) < 0 and path_end[0] > L
assert np.linalg.norm(grad(path_end[0], path_end[1], tilt_value)) < 1e-6
assert np.all(np.linalg.eigvalsh(hessian(*path_end)) > 0)
upper_end = fsolve(lambda r: grad(r[0], r[1], tilt_value), [xp, yp])
product_gap = V(*upper_end, tilt_value) - V(*path_end, tilt_value)
tilted = ensemble(tilt_value, saddle_tilted, 2)
assert 0.5 + 4 * tilted[1] < tilted[0] < 0.95

# --- size of neglected effects
barrier_quantum = hbar * np.sqrt(4 * D / L**2 / mass)
tunnelling = 1 + (barrier_quantum / kT)**2 / 24
quartic_share = (3 * q * sigma_y**4 / 4) / (k0 * sigma_y**2 / 2)

print(f"D = {D} eV, L = {L} A, xv = {xv} A")
print(f"k0 = {k0} eV/A^2, q = {q} eV/A^4, kappa = {kappa:.2f}")
print(f"mass = {mass} u, T = {temperature} K, kT = {kT:.4f} eV")
print(f"Energy at VRI: {V(xv, 0):.4f} eV; at saddle 2: {V(L, 0):.4f} eV")
print(f"Gradient at VRI: {g_vri[0]:.4f} eV/A along x")
print(f"Transverse curvature at saddle 2: {k(L):.2f} eV/A^2")
print(f"Curvature along x at saddle 2: {hessian(L, 0)[0, 0]:.2f} eV/A^2")
print(f"Products: x = {xp:.4f} A, y = +/-{yp:.4f} A")
print(f"Product energy: {V(xp, yp):.4f} eV")
print(f"Saddle 2 above products: {V(L, 0) - V(xp, yp):.4f} eV")
print(f"Valley floor at x = {x_floor} A: y = +/-{y_floor:.4f} A")
print(f"Angle of floor to steepest descent there: {floor_angle:.1f} deg")
print(f"Ridge path to x = 0.99 A, largest |y|: {ridge_deviation:.0e} A")
print(f"Pair from VRI, tau = {tau_pair} A^2/eV: end x = {up[0]:.4f} A")
print(f"  separation growth: {ratios[0]:.5f} (start +/-1e-4 A)")
print(f"  separation growth: {ratios[1]:.5f} (start +/-1e-6 A)")
print(f"  Hessian bound {norm_bound:.3f} eV/A^2, growth limit {np.exp(norm_bound * tau_pair):.3f}")
print(f"Descent-line deviation relative to that at x = {x0} A:")
for x_show in (0.3, 0.5, 0.7, 0.9, 0.99):
    i = np.argmin(abs(x_grid - x_show))
    print(f"  x = {x_grid[i]:.2f} A: {line[i]:.4f}")
for delta, distance in zip(starts, closest):
    print(f"Start y = {delta:g} A at VRI: nearest to saddle 2 {distance:.4f} A")
print(f"Start y = +/-{noise:.0e} A at x = 0.05 A: ends at the two products")
print(f"Trajectory with kT forward energy: saddle 2 after {time_to_saddle2:.1f} fs")
print(f"  deviation relative to start: {linear[0]:.4f} at VRI, {linear[1]:.4f} at saddle 2")
for sign, (t_hit, x_hit, y_hit) in zip((1, -1), arrivals):
    print(f"From VRI, y = {sign * pair_start:+.1f} A: {t_hit:.1f} fs, x = {x_hit:.3f}, y = {y_hit:+.3f} A")
print(f"Transverse thermal width at saddle 1: {sigma_y:.4f} A")
print(f"Ensemble: {count} trajectories, {steps * dt * fs:.0f} fs")
print(f"No tilt, first arrival at product |y|: lower side {100 * even[0]:.1f} +/- {100 * even[1]:.1f} %")
print(f"  reached a product: {100 * even[2]:.1f} %")
print(f"Tilt {tilt_value} eV/A: saddle 1 at y = {saddle_tilted[1]:.4f} A")
print(f"  product energy difference: {product_gap:.4f} eV")
print(f"  descent path ends at x = {path_end[0]:.4f}, y = {path_end[1]:.4f} A")
print(f"  trajectories, first arrival at product |y|: lower side {100 * tilted[0]:.1f} +/- {100 * tilted[1]:.1f} %")
print(f"  reached a product: {100 * tilted[2]:.1f} %")
print("Neglected effects, no tilt:")
print(f"  on other side at end, of those still beyond VRI: {100 * even[3]:.1f} %")
print(f"  on reactant side (x < 0) at end: {100 * even[4]:.1f} %")
print(f"  barrier quantum {barrier_quantum:.4f} eV, Wigner tunnelling factor {tunnelling:.3f}")
print(f"  quartic/harmonic transverse potential energy at saddle 1: {quartic_share:.3f}")
print("OK")
```

Printed output:

```
D = 1.0 eV, L = 1.0 A, xv = 0.5 A
k0 = 4.0 eV/A^2, q = 16.0 eV/A^4, kappa = 1.00
mass = 10.0 u, T = 600.0 K, kT = 0.0517 eV
Energy at VRI: -0.4375 eV; at saddle 2: -1.0000 eV
Gradient at VRI: -1.5000 eV/A along x
Transverse curvature at saddle 2: -4.00 eV/A^2
Curvature along x at saddle 2: 8.00 eV/A^2
Products: x = 1.1309 A, y = +/-0.5616 A
Product energy: -1.3202 eV
Saddle 2 above products: 0.3202 eV
Valley floor at x = 0.6 A: y = +/-0.2236 A
Angle of floor to steepest descent there: 48.2 deg
Ridge path to x = 0.99 A, largest |y|: 6e-16 A
Pair from VRI, tau = 0.3 A^2/eV: end x = 0.8866 A
  separation growth: 1.67037 (start +/-1e-4 A)
  separation growth: 1.67037 (start +/-1e-6 A)
  Hessian bound 5.433 eV/A^2, growth limit 5.103
Descent-line deviation relative to that at x = 0.1 A:
  x = 0.30 A: 0.4856
  x = 0.50 A: 0.4273
  x = 0.70 A: 0.4754
  x = 0.90 A: 0.7567
  x = 0.99 A: 2.3317
Start y = 0.1 A at VRI: nearest to saddle 2 0.1882 A
Start y = 0.01 A at VRI: nearest to saddle 2 0.0425 A
Start y = 0.001 A at VRI: nearest to saddle 2 0.0092 A
Start y = +/-1e-12 A at x = 0.05 A: ends at the two products
Trajectory with kT forward energy: saddle 2 after 42.9 fs
  deviation relative to start: -0.1123 at VRI, -0.8059 at saddle 2
From VRI, y = +0.1 A: 41.6 fs, x = 1.004, y = +0.562 A
From VRI, y = -0.1 A: 41.6 fs, x = 1.004, y = -0.562 A
Transverse thermal width at saddle 1: 0.1166 A
Ensemble: 20000 trajectories, 407 fs
No tilt, first arrival at product |y|: lower side 49.2 +/- 0.4 %
  reached a product: 99.4 %
Tilt 0.05 eV/A: saddle 1 at y = -0.0125 A
  product energy difference: 0.0562 eV
  descent path ends at x = 1.1332, y = -0.5676 A
  trajectories, first arrival at product |y|: lower side 57.9 +/- 0.4 %
  reached a product: 99.5 %
Neglected effects, no tilt:
  on other side at end, of those still beyond VRI: 48.1 %
  on reactant side (x < 0) at end: 11.4 %
  barrier quantum 0.0409 eV, Wigner tunnelling factor 1.026
  quartic/harmonic transverse potential energy at saddle 1: 0.082
OK
```
